# Triplet muonium in a weak transverse field: precession and quadratic splitting

## Problem

A positive muon and an electron form muonium in its 1s state. The atom is at rest in vacuum, in a uniform field $B$ along $z$. The muon spin initially points along $x$, transverse to the field, and the electron spin is unpolarized. Both particles have spin $\tfrac12$, with dimensionless spin operators $\mathbf S$ (electron) and $\mathbf I$ (muon). Their magnetic moments are

$$\boldsymbol\mu_e=-h\gamma_e\mathbf S,\qquad \boldsymbol\mu_\mu=+h\gamma_\mu\mathbf I ,$$

with $\gamma_e$ and $\gamma_\mu$ both positive. The signs differ because the charges differ. A spin component is $\pm\tfrac12$, so $\gamma=2|\mu|/h$, and the tabulated moments of the free particles give

$$\gamma_e=2.80250\ \text{MHz/G},\qquad \gamma_\mu=0.0135539\ \text{MHz/G}.$$

Each is the precession frequency per gauss of the free particle. The Zeeman energy $-\boldsymbol\mu\cdot\mathbf B$ of both moments and an isotropic hyperfine coupling give

$$\frac{H}{h}=\nu_0\,\mathbf S\cdot\mathbf I+B\,(\gamma_eS_z-\gamma_\mu I_z).\tag{1}$$

(a) At what frequency per gauss does the spin-1 (triplet) state precess in a weak field, in which sense, and how does this compare with a free muon?

(b) At higher field the single precession line becomes two. How far apart are they, and from what field on can they be told apart?

### The hyperfine frequency

The constant $\nu_0$ follows from the field that the electron's spin cloud produces at the muon. Let the cloud have total moment $m$ along $z$ and magnetization $\mathbf M=m f(r)\hat{\mathbf z}$, where $f=|\psi|^2$ is spherical. Its current density is

$$\mathbf J=\nabla\times\mathbf M=m f'(r)\,\hat{\mathbf r}\times\hat{\mathbf z}=-m f'(r)\sin\theta\,\hat{\boldsymbol\varphi}.$$

In the Biot–Savart law for the field at the origin, the vector from source to field point is $-\mathbf r$. Since $\hat{\boldsymbol\varphi}\times(-\hat{\mathbf r})=-\hat{\boldsymbol\theta}$ has $z$ component $+\sin\theta$,

$$B_z(0)=-\frac{\mu_0m}{4\pi}\int_0^\infty f'(r)\,dr\int\sin^2\theta\,d\Omega=\frac{\mu_0m}{4\pi}\,f(0)\,\frac{8\pi}{3}=\frac{2\mu_0}{3}\,m f(0).$$

The factor $r^2$ of the volume element has cancelled the $1/r^2$ of the law. An s state has no orbital current to add to this field. With $-h\gamma_e\mathbf S$ for the moment of the cloud, the energy of the muon is

$$-\boldsymbol\mu_\mu\cdot\mathbf B(0)=\frac{2\mu_0}{3}\,h^2\gamma_e\gamma_\mu|\psi(0)|^2\,\mathbf S\cdot\mathbf I .$$

The two minus signs, one from the energy and one from the electron's moment, make the coefficient positive. Hence

$$\nu_0=\frac{2\mu_0h}{3}\,\gamma_e\gamma_\mu|\psi(0)|^2,\qquad |\psi(0)|^2=\frac{1}{\pi a_0^3(1+m_e/m_\mu)^3}.$$

The last factor is present because the relative motion has the reduced mass, which stretches the Bohr radius $a_0$ by $1+m_e/m_\mu$. For $m_\mu/m_e=206.7683$ it lowers the density by the factor 0.98563, to $0.31374\,a_0^{-3}$. With tabulated $\mu_0$, $h$ and $a_0$ the result is $\nu_0=4464$ MHz. Relativistic and radiative corrections to the bound state are left out, as are recoil corrections beyond the reduced mass. These terms are of relative order $\alpha^2\approx5\times10^{-5}$ and $(\alpha/\pi)(m_e/m_\mu)\ln(m_\mu/m_e)\approx6\times10^{-5}$, with $\alpha$ the fine-structure constant, each times a coefficient of order one. One unit in the fourth digit of $\nu_0$ is $2\times10^{-4}$ of it, so for the real atom the fourth digit of $\nu_0$ and of the splittings is uncertain. The measured value is 4463.3 MHz, lower by $2\times10^{-4}$, which moves the splitting at 100 G from 8.873 to 8.875 MHz. Binding also shifts $\gamma_e$ and $\gamma_\mu$ at relative order $\alpha^2$. Finer digits below are values of the model (1), kept only to compare formulas with the diagonalization.

## First estimate by scaling

In the triplet state with $M=1$ both spins point up. Magnetic moments scale roughly as the inverse mass, so the muon's moment can be neglected beside the electron's. The field then shifts this state by $\gamma_eB/2$ and leaves the $M=0$ state, whose mean electron spin is zero, where it was. The spacing is the precession frequency:

$$\frac{\nu}{B}\sim\frac{\gamma_e}{2}\approx1.40\ \text{MHz/G},\qquad \frac{\nu}{\gamma_\mu B}\sim\frac{m_\mu}{2m_e}\approx103.4 .$$

Two lines require unequal spacings, which a shift linear in $M$ can't give. The next effect is the mixing of triplet and singlet. The Zeeman frequency $\gamma_eB$ acts across the gap $\nu_0$, and a second-order shift scales as the coupling squared over the gap:

$$\Delta\sim\frac{(\gamma_eB)^2}{\nu_0}.$$

At 100 G this is $(280.25)^2/4464\approx17.6$ MHz. The numerical factor is left open by the scaling argument.

## Exact solution

### Action of the field on the coupled states

Write $|m_em_\mu\rangle$ with signs for spin up and down. The eigenstates of $\mathbf F=\mathbf S+\mathbf I$ are

$$|1,1\rangle=|{+}{+}\rangle,\quad |1,-1\rangle=|{-}{-}\rangle,\quad |1,0\rangle=\frac{|{+}{-}\rangle+|{-}{+}\rangle}{\sqrt2},\quad |0,0\rangle=\frac{|{+}{-}\rangle-|{-}{+}\rangle}{\sqrt2}.$$

From $\mathbf F^2=\mathbf S^2+\mathbf I^2+2\,\mathbf S\cdot\mathbf I$ one has $\mathbf S\cdot\mathbf I=\tfrac12[F(F+1)-\tfrac32]$. This is $\tfrac14$ in the triplet and $-\tfrac34$ in the singlet, so the triplet lies higher by $\nu_0$.

Acting on $|1,0\rangle$, $S_z$ multiplies its first term by $\tfrac12$ and its second by $-\tfrac12$, and $I_z$ does the reverse:

$$S_z|1,0\rangle=\tfrac12|0,0\rangle,\qquad I_z|1,0\rangle=-\tfrac12|0,0\rangle .$$

Define

$$\gamma_-=\frac{\gamma_e-\gamma_\mu}{2},\qquad \gamma_+=\gamma_e+\gamma_\mu .$$

The Zeeman operator $Z=\gamma_eS_z-\gamma_\mu I_z$ then acts as

$$Z|1,\pm1\rangle=\pm\gamma_-|1,\pm1\rangle,\qquad Z|1,0\rangle=\frac{\gamma_+}{2}|0,0\rangle,\qquad Z|0,0\rangle=\frac{\gamma_+}{2}|1,0\rangle.\tag{2}$$

The muon's moment subtracts in the first relation, where the spins are parallel and the moments opposed. It adds in the other two, where the spins are antiparallel.

### Linear order: one line

To first order in $B$, only matrix elements within the triplet count. By (2) they are those of $\gamma_-F_z$. The three levels are equally spaced and there is one line, at

$$\frac{\nu}{B}=\gamma_-=\frac{2.80250-0.01355}{2}=1.394\ \text{MHz/G}.$$

To six figures the model gives 1.39447 MHz/G. Relative to the free muon,

$$\frac{\gamma_-}{\gamma_\mu}=\frac12\left(\frac{\gamma_e}{\gamma_\mu}-1\right)=102.9 .$$

The sense of rotation follows from the Heisenberg equation $\dot A=(i/\hbar)[H,A]$ with $H=h\gamma_-BF_z$. Using $[F_z,F_x]=iF_y$ and $[F_z,F_y]=-iF_x$,

$$\dot F_x=-2\pi\gamma_-B\,F_y,\qquad \dot F_y=2\pi\gamma_-B\,F_x ,$$

so $F_x+iF_y$ turns as $e^{+2\pi i\gamma_-Bt}$, counterclockwise seen from $+z$. The triplet states are symmetric under exchange of the two spins. Within the triplet $\mathbf S$ and $\mathbf I$ therefore have equal matrix elements, each those of $\mathbf F/2$, and the muon spin turns with $\mathbf F$. A free muon has $H=-h\gamma_\mu BI_z$, with the opposite sign, and turns clockwise. At 10 G, after 0.01 μs, the angles are $+0.876$ rad for the triplet and $-0.0085$ rad for the free muon.

### All orders in the field: two lines

By (2), the states $M=\pm1$ are eigenstates of (1) at any field:

$$E_1/h=\frac{\nu_0}{4}+\gamma_-B,\qquad E_3/h=\frac{\nu_0}{4}-\gamma_-B .$$

In the basis $|1,0\rangle,|0,0\rangle$ the remaining block is

$$\begin{pmatrix}\nu_0/4&\gamma_+B/2\\ \gamma_+B/2&-3\nu_0/4\end{pmatrix}.$$

Its diagonal has mean $-\nu_0/4$ and half-difference $\nu_0/2$. The eigenvalues are the mean plus or minus the root of the squared half-difference plus the squared coupling. With $x=\gamma_+B/\nu_0$,

$$E_{2,4}/h=-\frac{\nu_0}{4}\pm\frac{\nu_0}{2}\sqrt{1+x^2}.$$

The two frequencies $\nu_{ij}=(E_i-E_j)/h$ within the former triplet are

$$\nu_{12}=\gamma_-B-\frac{\Delta}{2},\qquad \nu_{23}=\gamma_-B+\frac{\Delta}{2},\qquad \Delta=\nu_0\left(\sqrt{1+x^2}-1\right).\tag{3}$$

Their mean is $\gamma_-B$ in this model, because $E_1-E_3$ is linear in $B$. This holds for the signed frequencies; $\nu_{12}$ stays positive up to about 160 kG and changes sign a little above, where the observed line becomes $|\nu_{12}|$. For small $x$, $\sqrt{1+x^2}=1+x^2/2-x^4/8+\dots$, and

$$\Delta=\frac{(\gamma_+B)^2}{2\nu_0}\left(1-\frac{x^2}{4}+\dots\right).\tag{4}$$

The leading term has a direct meaning. The singlet, lower by $\nu_0$, pushes $|1,0\rangle$ up by the squared coupling over the gap, $(\gamma_+B/2)^2/\nu_0$. The upper spacing shrinks by this amount and the lower one grows by it, so $\Delta$ is twice the shift. Without the coupling to the singlet the spacings would stay equal. Numerically,

$$\frac{\gamma_+^2}{2\nu_0}=\frac{(2.81605)^2}{2\times4464}=8.882\times10^{-4}\ \text{MHz/G}^2 .$$

### What the muon spin shows

Both lines must also appear in the muon's polarization. In the product basis $|{+}{-}\rangle,|{-}{+}\rangle$ the $M=0$ block is $-\nu_0/4+\tfrac12(\gamma_+B\,\tau_z+\nu_0\tau_x)$, with Pauli matrices $\tau$. Its eigenstates are

$$|2\rangle=s|{+}{-}\rangle+c|{-}{+}\rangle,\qquad |4\rangle=c|{+}{-}\rangle-s|{-}{+}\rangle .$$

The upper state points along the vector $(\nu_0,\gamma_+B)$ in the $\tau_x,\tau_z$ plane, so $s^2-c^2=\delta$ with $\delta=x/\sqrt{1+x^2}$. With $s^2+c^2=1$ this gives $s^2=(1+\delta)/2$ and $c^2=(1-\delta)/2$.

The initial density matrix is $\tfrac14(1+\sigma_x)$, where $\sigma_x=2I_x$ acts on the muon. The unit matrix does not evolve and $\sigma_x$ has no trace, so

$$P_x(t)=\frac14\sum_{n,m}|\langle n|\sigma_x|m\rangle|^2\cos(2\pi\nu_{nm}t).$$

Flipping the muon spin gives $\sigma_x|2\rangle=s|{+}{+}\rangle+c|{-}{-}\rangle$ and $\sigma_x|4\rangle=c|{+}{+}\rangle-s|{-}{-}\rangle$. The squared elements are thus $s^2$ for the pairs 12 and 34, and $c^2$ for 23 and 14. Each pair occurs twice in the sum:

$$P_x=\tfrac14\big[(1+\delta)(\cos2\pi\nu_{12}t+\cos2\pi\nu_{34}t)+(1-\delta)(\cos2\pi\nu_{23}t+\cos2\pi\nu_{14}t)\big].$$

In weak field $\nu_{14}$ and $\nu_{34}$ lie near $\nu_0$, with periods near 0.2 ns. A detector with a time resolution of 1 ns, several of these periods, largely averages them away. It keeps the slow pair if the resolution is short compared with the slow period, which is 72 ns at 10 G. Put $a=2\pi\gamma_-Bt$ and $b=\pi\Delta t$, so that the slow phases are $a\mp b$. Since $\cos(a-b)+\cos(a+b)=2\cos a\cos b$ and $\cos(a-b)-\cos(a+b)=2\sin a\sin b$,

$$P_x\approx\tfrac12\left[\cos a\cos b+\delta\sin a\sin b\right].\tag{5}$$

Half of the polarization is visible, as a precession at $\gamma_-B$ whose amplitude beats. At 10 G, $\Delta=0.0888$ MHz, and $\cos b$ first vanishes at $t=1/(2\Delta)=5.63$ μs. Since $\delta=0.0063$ there, the amplitude left at that moment is 0.6 percent of the initial visible one.

### Telling the lines apart

A record of length $T$ separates two frequencies roughly when $\Delta\ge1/T$. To find the field for a given $\Delta$, write (3) as $\Delta+\nu_0=\sqrt{\nu_0^2+(\gamma_+B)^2}$ and square:

$$(\gamma_+B)^2=\Delta^2+2\nu_0\Delta .\tag{6}$$

For a chosen window $T=10$ μs, $\Delta=0.1$ MHz and

$$B=\frac{\sqrt{0.01+2\times4464\times0.1}}{2.81605}\approx10.6\ \text{G}.$$

This is a rough marker and not a sharp threshold: the Fourier spectrum of a noise-free 10 μs record already shows two peaks near 8.5 G, and well below that it shows one line, although a fit of the beat in time can still detect $\Delta$ if enough decays are counted. The model leaves out the decay of the muon, whose lifetime is about 2.2 μs. Only about 8 percent of the muons survive to the beat node at 5.63 μs and about 1 percent to 10 μs, so in a real measurement the usable window is set by counting statistics. Solved for the hyperfine frequency, (6) reads $\nu_0=[(\gamma_+B)^2-\Delta^2]/(2\Delta)$. A measured pair of lines in a known field therefore determines $\nu_0$, with modest precision in weak field: an error of 1 kHz in $\Delta$ shifts $\nu_0$ by 44 MHz at 10.6 G and by 0.5 MHz at 100 G, and an error of 0.1 percent in $B$ shifts it by 9 MHz.

## Comparison

The table lists the lines and their separation from numerical diagonalization of (1), beside the leading term of (4). Frequencies are in MHz.

| $B$ (G) | $\nu_{12}$ | $\nu_{23}$ | $\Delta$ | $(\gamma_+B)^2/2\nu_0$ |
|---|---|---|---|---|
| 1 | 1.3940 | 1.3949 | 0.000888 | 0.000888 |
| 10 | 13.900 | 13.989 | 0.0888 | 0.0888 |
| 50 | 68.614 | 70.833 | 2.220 | 2.220 |
| 100 | 135.011 | 143.884 | 8.873 | 8.882 |

The scaling estimate of the precession rate, 1.40 MHz/G, exceeds the exact slope by 0.5 percent. The excess is $\gamma_\mu/2$, the neglected moment of the muon. The same neglect makes the estimated ratio 103.4 instead of 102.9, which accounts for the term $-\tfrac12$ in $\gamma_-/\gamma_\mu$.

For the splitting at 100 G, scaling gave 17.6 MHz and the exact value is 8.87 MHz. The power of the field and the dependence on $\nu_0$ were right, and the factor was too large by about 2. The coupling is half of $\gamma_+B$, which brings $\tfrac14$ into the shift, and the two spacings change in opposite directions, which brings back a factor 2. Replacing $\gamma_e$ by $\gamma_+$ raises the result by a further 1 percent.

The quadratic law is itself an approximation. At 100 G, $x=0.0631$, and (4) predicts a relative excess of $x^2/4\approx0.1$ percent, as the last row shows. The expansion parameter reaches 1 at $\nu_0/\gamma_+=1585$ G. There the quadratic law fails and (3) is needed, while the mean of the two lines still follows $\gamma_-B$.
